# Why flat-band voltage cannot locate a neutral dipole in a gate stack: test program

```python
"""
Result under test: a fixed, neutral, uniform dipole layer with potential step
Delta shifts the flat-band voltage of a metal/high-k/SiO2/silicon stack by Delta,
whichever oxide interface holds it and whatever the layer thicknesses are.
Flat-band formula: V_FB = W/e - 4 pi * sum_i q_i s(x_i),
  x = distance from the metal, q_i = fixed sheet charge per area,
  s(x) = integral of dx/permittivity from the metal to x,
  W = metal work function minus silicon work function.
Lengths are in nm, potentials in V, sheet densities in elementary charges/nm^2.
The Gaussian constant 4 pi e is expressed in V nm (equal to e/epsilon_0 in SI).
The reference side solves the nonlinear Poisson equation, silicon included,
and searches for the gate potential that makes the silicon bands flat.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

FOUR_PI_E = const.e / const.epsilon_0 * 1e9
TEMPERATURE = 300.0
V_THERMAL = const.k * TEMPERATURE / const.e
EPS_HIGHK, EPS_SILICA, EPS_SILICON = 20.0, 3.9, 11.7
ACCEPTORS = 1e-4                     # per nm^3, equal to 1e17 per cm^3
MINORITY_RATIO = (1e10 / 1e17) ** 2  # (intrinsic density / acceptors)^2
GRID = 0.05
PER_CM2 = 1e14                       # converts 1/nm^2 to 1/cm^2

STEP = 0.3                           # dipole potential step Delta, V
WORK_DIFF = -0.4                     # W/e, V
SPACING = 0.3                        # distance between dipole sheets, nm
Q_INNER, Q_SILICON = 0.010, 0.005    # fixed charges at the two silica faces


def electrical_distance(x, t_high):
    return min(x, t_high) / EPS_HIGHK + max(x - t_high, 0.0) / EPS_SILICA


def solve_stack(t_high, t_silica, sheets, gate):
    """Return positions, potential and index of the silicon surface."""
    surface = round((t_high + t_silica) / GRID)
    oxide = GRID * np.arange(surface + 1)
    silicon = oxide[-1] + np.cumsum(np.geomspace(0.1, 10.0, 130))
    x = np.concatenate([oxide, silicon])
    dx = np.diff(x)
    middle = 0.5 * (x[1:] + x[:-1])
    eps = np.where(middle < t_high, EPS_HIGHK,
                   np.where(middle < t_high + t_silica, EPS_SILICA, EPS_SILICON))
    g = eps / dx
    in_silicon = np.arange(len(dx)) >= surface
    half = 0.5 * dx * in_silicon
    volume = half[1:] + half[:-1]
    fixed = np.zeros(len(x))
    for position, density in sheets:
        fixed[round(position / GRID)] += density
    phi = np.zeros(len(x))
    phi[0] = gate
    for _ in range(400):
        inner = phi[1:-1]
        holes = np.exp(-inner / V_THERMAL)
        electrons = MINORITY_RATIO * np.exp(inner / V_THERMAL)
        rho = ACCEPTORS * (holes - 1 - electrons + MINORITY_RATIO)
        slope = -ACCEPTORS * (holes + electrons) / V_THERMAL
        residual = (g[1:] * (phi[2:] - inner) - g[:-1] * (inner - phi[:-2])
                    + FOUR_PI_E * (fixed[1:-1] + volume * rho))
        bands = np.zeros((3, len(inner)))
        bands[0, 1:] = g[1:-1]
        bands[1] = -(g[1:] + g[:-1]) + FOUR_PI_E * volume * slope
        bands[2, :-1] = g[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(change))
        phi[1:-1] += change * min(1.0, 0.3 / max(largest, 1e-30))
        if largest < 1e-10:
            return x, phi, surface
    raise RuntimeError("Poisson iteration did not converge")


def flat_band_shift(t_high, t_silica, sheets):
    """Gate potential, without W/e, at which the silicon surface is at zero."""
    def surface_potential(gate):
        _, phi, surface = solve_stack(t_high, t_silica, sheets, gate)
        return phi[surface]
    return brentq(surface_potential, -1.0, 1.0, xtol=1e-13)


sigma_metal = STEP * EPS_HIGHK / (FOUR_PI_E * SPACING)
sigma_inner = STEP / (FOUR_PI_E * 0.5 * SPACING * (1 / EPS_HIGHK + 1 / EPS_SILICA))


def dipole(place, t_high, excess=0.0):
    """Sheet pair; excess is a fractional surplus on the positive sheet."""
    if place == "metal":
        return [(0.10, sigma_metal * (1 + excess)), (0.40, -sigma_metal)]
    return [(t_high - 0.15, sigma_inner * (1 + excess)),
            (t_high + 0.15, -sigma_inner)]


def fixed_charges(t_high, t_silica):
    return [(t_high, Q_INNER), (t_high + t_silica, Q_SILICON)]


# Charge-weight formula against the Poisson solution for arbitrary sheets
rng = np.random.default_rng(4)
for t_high, t_silica in [(2.0, 1.0), (4.0, 3.0)]:
    places = GRID * rng.integers(1, round((t_high + t_silica) / GRID), 6)
    sheets = list(zip(places, rng.uniform(-0.02, 0.02, 6)))
    formula = -FOUR_PI_E * sum(q * electrical_distance(x, t_high) for x, q in sheets)
    assert abs(flat_band_shift(t_high, t_silica, sheets) - formula) < 1e-8

# Thickness series: both placements, and response to each separate unknown
stacks = [(a, b) for a in (2.0, 3.0, 4.0, 5.0) for b in (1.0, 2.0, 3.0)]
vfb = {"metal": [], "inner": []}
response = []
for t_high, t_silica in stacks:
    charges = fixed_charges(t_high, t_silica)
    for place in vfb:
        vfb[place].append(WORK_DIFF + flat_band_shift(
            t_high, t_silica, dipole(place, t_high) + charges))
    response.append([flat_band_shift(t_high, t_silica, s) for s in
                     (dipole("metal", t_high), dipole("inner", t_high),
                      charges[:1], charges[1:])])
vfb = {place: np.array(values) for place, values in vfb.items()}
response = np.array(response)
placement_gap = np.max(np.abs(vfb["metal"] - vfb["inner"]))
assert placement_gap < 1e-8
assert np.max(np.abs(response[:, :2] - STEP)) < 1e-8

# The four unknowns leave one undetermined combination: the dipole difference
_, singular, directions = np.linalg.svd(response / np.linalg.norm(response, axis=0))
assert singular[3] < 1e-7 and singular[2] > 0.05
null = directions[3] * np.sign(directions[3, 0])
assert np.allclose(null, [2 ** -0.5, -2 ** -0.5, 0, 0], atol=1e-6)

# What a thickness fit does recover: sum of steps and the fixed charges
design = np.array([[1.0, a, b] for a, b in stacks])
recovered = {}
for place in vfb:
    intercept, slope_high, slope_silica = np.linalg.lstsq(
        design, vfb[place], rcond=None)[0]
    q_silicon = -slope_silica * EPS_SILICA / FOUR_PI_E
    q_inner = -slope_high * EPS_HIGHK / FOUR_PI_E - q_silicon
    recovered[place] = (intercept, q_inner, q_silicon)
    assert np.allclose(recovered[place],
                       [WORK_DIFF + STEP, Q_INNER, Q_SILICON], atol=1e-7)

# The whole charge-voltage curve is translated by the same step
def silicon_flux(sheets, gate):
    """Displacement entering silicon, as elementary charges per nm^2."""
    _, phi, surface = solve_stack(2.0, 1.0, sheets, gate)
    return EPS_SILICA * (phi[surface - 1] - phi[surface]) / GRID / FOUR_PI_E


curve_gap, curve_values = 0.0, []
for gate in (-1.0, -0.5, 0.0, 0.5, 1.0):
    reference = silicon_flux([], gate - STEP)
    curve_values.append(reference)
    for place in vfb:
        curve_gap = max(curve_gap, abs(
            silicon_flux(dipole(place, 2.0), gate) - reference))
assert curve_gap < 1e-7 and max(curve_values) - min(curve_values) > 0.03

# Imperfect neutrality is visible only at the inner interface
EXCESS = 0.05
imbalance_slope = {}
for place in vfb:
    thin, thick = [flat_band_shift(t, 1.0, dipole(place, t, EXCESS))
                   for t in (2.0, 5.0)]
    imbalance_slope[place] = (thick - thin) / 3.0
assert abs(imbalance_slope["metal"]) < 1e-8
assert abs(imbalance_slope["inner"]
           + FOUR_PI_E * EXCESS * sigma_inner / EPS_HIGHK) < 1e-8

# A lone sheet near the metal, and the inner dipole's bare charges moved there
lone = [flat_band_shift(a, b, [(SPACING, -sigma_metal)]) for a, b in stacks[::5]]
assert np.max(np.abs(np.array(lone) - STEP)) < 1e-8
moved = [flat_band_shift(a, b, [(0.10, sigma_inner), (0.40, -sigma_inner)])
         for a, b in stacks[::5]]
assert np.ptp(moved) < 1e-8 and moved[0] < 0.5 * STEP

# Potential inside the high-k layer tells the placements apart
T_HIGH, T_SILICA = 2.0, 1.0
profiles = {}
for place in vfb:
    sheets = dipole(place, T_HIGH) + fixed_charges(T_HIGH, T_SILICA)
    gate = vfb[place][0] - WORK_DIFF
    profiles[place] = solve_stack(T_HIGH, T_SILICA, sheets, gate)
center = round(0.5 * T_HIGH / GRID)
interior = {place: profiles[place][1][center] for place in vfb}
interior_shift = interior["inner"] - interior["metal"]
assert abs(interior_shift - STEP) < 1e-8

# Tunnelling at the metal Fermi energy, free-electron leads on both sides
BARRIER_HIGHK, BARRIER_SILICA = 2.0, 3.7   # eV above metal Fermi energy, no dipole
MASS_HIGHK, MASS_SILICA = 0.2, 0.5         # tunnelling masses / electron mass
LEAD_ENERGY = 5.0                          # eV above the lead band bottom
WAVE = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9  # 1/(nm sqrt(eV))


def transmission(place, energy=0.0):
    """Return transfer-matrix and WKB transmission probabilities."""
    x, phi, surface = profiles[place]
    middle = 0.5 * (x[1:surface + 1] + x[:surface])
    potential = 0.5 * (phi[1:surface + 1] + phi[:surface])
    highk = middle < T_HIGH
    barrier = np.where(highk, BARRIER_HIGHK, BARRIER_SILICA) - potential + phi[0]
    mass = np.where(highk, MASS_HIGHK, MASS_SILICA)
    kappa = WAVE * np.sqrt(mass * (barrier - energy))
    k_lead = WAVE * np.sqrt(LEAD_ENERGY + energy)
    psi, flux = 1.0 + 0j, 1j * k_lead
    for decay, m_rel in zip(kappa[::-1], mass[::-1]):
        ch, sh, a = np.cosh(decay * GRID), np.sinh(decay * GRID), decay / m_rel
        psi, flux = psi * ch - flux * sh / a, flux * ch - a * psi * sh
    incoming = 0.5 * (psi + flux / (1j * k_lead))
    return 1 / abs(incoming) ** 2, np.exp(-2 * np.sum(kappa) * GRID)


t_inner, wkb_inner = transmission("inner")
t_metal, wkb_metal = transmission("metal")
ratio_transfer, ratio_wkb = t_inner / t_metal, wkb_inner / wkb_metal
assert ratio_transfer > 1.5 and abs(ratio_transfer / ratio_wkb - 1) < 0.2
energy_scale = 0.02 / np.log(transmission("inner", 0.01)[0]
                             / transmission("inner", -0.01)[0])
supply = const.e ** 3 * const.m_e / (2 * np.pi ** 2 * const.hbar ** 3) * 1e-4
current = supply * t_inner * energy_scale * abs(vfb["inner"][0])
SERIES = 0.01                              # ohm cm^2
series_loss = current * SERIES
assert series_loss < 1e-3

# Discrete random dipoles: potential ripple at the silicon surface
DIPOLE_DENSITY = 1.0                       # per nm^2
moment = STEP / (4 * np.pi * DIPOLE_DENSITY)
debye = np.sqrt(EPS_SILICON * V_THERMAL / (FOUR_PI_E * ACCEPTORS))
length = T_HIGH + T_SILICA
depth = {"metal": 0.25, "inner": T_HIGH}


def ripple(place, cutoff):
    near, image = length - depth[place], length + depth[place]
    weight = quad(lambda k: 2 * np.pi * k
                  * (np.exp(-k * near) + np.exp(-k * image)) ** 2, 0, cutoff)[0]
    return moment * np.sqrt(DIPOLE_DENSITY * weight)


ripple_all = {place: ripple(place, 40.0) for place in vfb}
ripple_long = {place: ripple(place, 1 / debye) for place in vfb}
RADIUS = 20.0
for place in vfb:
    near, image = length - depth[place], length + depth[place]
    samples = []
    for count in rng.poisson(DIPOLE_DENSITY * np.pi * RADIUS ** 2, 6000):
        r2 = RADIUS ** 2 * rng.random(count)
        samples.append(moment * np.sum(near / (r2 + near ** 2) ** 1.5
                                       + image / (r2 + image ** 2) ** 1.5))
    # sampling error of the rms is about 1 to 2 percent
    assert abs(np.std(samples) / ripple_all[place] - 1) < 0.07
second_order = max(ripple_long.values()) ** 2 / (2 * V_THERMAL)

print(f"4 pi e (Gaussian), as used: {FOUR_PI_E:.4f} V nm")
print(f"Temperature: {TEMPERATURE:.0f} K; kT/e: {1e3 * V_THERMAL:.2f} mV")
print(f"Permittivities high-k, SiO2, silicon: {EPS_HIGHK}, {EPS_SILICA}, {EPS_SILICON}")
print(f"Acceptor density: {ACCEPTORS * 1e21:.1e} cm^-3")
print(f"W/e: {WORK_DIFF:.2f} V; dipole step: {STEP:.2f} V; sheet spacing: {SPACING} nm")
print(f"Fixed charge at high-k/SiO2: {Q_INNER * PER_CM2:.1e} e/cm^2")
print(f"Fixed charge at SiO2/silicon: {Q_SILICON * PER_CM2:.1e} e/cm^2")
print(f"Dipole sheet density, metal side: {sigma_metal * PER_CM2:.3e} e/cm^2")
print(f"Dipole sheet density, high-k/SiO2: {sigma_inner * PER_CM2:.3e} e/cm^2")
print("Flat-band voltage: t_high-k, t_SiO2 (nm); dipole at metal, at SiO2 (V)")
for i in (0, 2, 9, 11):
    print(f"  {stacks[i][0]:.0f}, {stacks[i][1]:.0f}; "
          f"{vfb['metal'][i]:.5f}, {vfb['inner'][i]:.5f}")
print(f"Largest placement difference, {len(stacks)} stacks: {placement_gap:.0e} V")
print("Singular values of scaled response:", ", ".join(f"{s:.1e}" for s in singular))
print("Undetermined direction:", ", ".join(f"{v + 0.0:.3f}" for v in null.round(6)))
for place in vfb:
    v0, qi, qs = recovered[place]
    print(f"Fit, dipole at {place}: intercept {v0:.4f} V, charges "
          f"{qi * PER_CM2:.2e}, {qs * PER_CM2:.2e} e/cm^2")
print(f"C-V test, range of silicon flux: {min(curve_values) * PER_CM2:.2e} to "
      f"{max(curve_values) * PER_CM2:.2e} e/cm^2")
print(f"C-V test, largest mismatch: {curve_gap * PER_CM2:.0e} e/cm^2")
print(f"Surplus on positive sheet in imbalance test: {100 * EXCESS:.0f} %")
print(f"Slope with t_high-k, at metal: {abs(1e3 * imbalance_slope['metal']):.3f} mV/nm")
print(f"Slope with t_high-k, at SiO2: {1e3 * imbalance_slope['inner']:.2f} mV/nm")
print(f"Lone negative sheet {SPACING} nm from metal, shift: {lone[0]:.4f} V")
print(f"Inner dipole's bare charges moved to metal side, step: {moved[0]:.4f} V")
print(f"Stack for the next results: high-k {T_HIGH} nm, SiO2 {T_SILICA} nm")
print(f"Mid-high-k potential, dipole at metal: {interior['metal']:.4f} V")
print(f"Mid-high-k potential, dipole at SiO2: {interior['inner']:.4f} V")
print(f"Difference of the two: {interior_shift:.4f} V")
print(f"Field in dipole at metal: {10 * STEP / SPACING:.1f} MV/cm")
print("Field in SiO2 half of inner dipole: "
      f"{10 * FOUR_PI_E * sigma_inner / EPS_SILICA:.1f} MV/cm")
print("Drop in SiO2 half of inner dipole: "
      f"{FOUR_PI_E * sigma_inner * SPACING / 2 / EPS_SILICA:.3f} V")
print("High-k field from fixed charge, magnitude: "
      f"{10 * FOUR_PI_E * (Q_INNER + Q_SILICON) / EPS_HIGHK:.3f} MV/cm")
print(f"Barriers high-k, SiO2: {BARRIER_HIGHK}, {BARRIER_SILICA} eV; "
      f"masses: {MASS_HIGHK}, {MASS_SILICA} m")
print(f"Lead energy: {LEAD_ENERGY} eV; series resistance: {SERIES} ohm cm^2")
print(f"Transmission, dipole at metal: {t_metal:.2e}; at SiO2: {t_inner:.2e}")
print(f"Transmission ratio SiO2/metal: {ratio_transfer:.2f}; WKB: {ratio_wkb:.2f}")
print(f"Tunnel current estimate: {current:.1e} A/cm^2; loss: {series_loss:.1e} V")
print(f"Random dipole density: {DIPOLE_DENSITY * PER_CM2:.1e} cm^-2")
print(f"Silicon Debye length: {debye:.1f} nm")
print(f"Rms ripple at silicon, dipole at metal: {1e3 * ripple_all['metal']:.1f} mV")
print(f"Rms ripple at silicon, dipole at SiO2: {1e3 * ripple_all['inner']:.1f} mV")
print(f"Long-wave part, metal, SiO2: {1e3 * ripple_long['metal']:.2f}, "
      f"{1e3 * ripple_long['inner']:.2f} mV")
print(f"Second-order flat-band shift estimate: {1e3 * second_order:.2f} mV")
print("ALL CHECKS PASSED")
```

Output:

```
4 pi e (Gaussian), as used: 18.0951 V nm
Temperature: 300 K; kT/e: 25.85 mV
Permittivities high-k, SiO2, silicon: 20.0, 3.9, 11.7
Acceptor density: 1.0e+17 cm^-3
W/e: -0.40 V; dipole step: 0.30 V; sheet spacing: 0.3 nm
Fixed charge at high-k/SiO2: 1.0e+12 e/cm^2
Fixed charge at SiO2/silicon: 5.0e+11 e/cm^2
Dipole sheet density, metal side: 1.105e+14 e/cm^2
Dipole sheet density, high-k/SiO2: 3.607e+13 e/cm^2
Flat-band voltage: t_high-k, t_SiO2 (nm); dipole at metal, at SiO2 (V)
  2, 1; -0.15034, -0.15034
  2, 3; -0.19674, -0.19674
  5, 1; -0.19106, -0.19106
  5, 3; -0.23745, -0.23745
Largest placement difference, 12 stacks: 6e-16 V
Singular values of scaled response: 2.0e+00, 2.6e-01, 2.4e-01, 5.7e-16
Undetermined direction: 0.707, -0.707, 0.000, 0.000
Fit, dipole at metal: intercept -0.1000 V, charges 1.00e+12, 5.00e+11 e/cm^2
Fit, dipole at inner: intercept -0.1000 V, charges 1.00e+12, 5.00e+11 e/cm^2
C-V test, range of silicon flux: -1.66e+13 to 8.93e+11 e/cm^2
C-V test, largest mismatch: 1e-02 e/cm^2
Surplus on positive sheet in imbalance test: 5 %
Slope with t_high-k, at metal: 0.000 mV/nm
Slope with t_high-k, at SiO2: -16.32 mV/nm
Lone negative sheet 0.3 nm from metal, shift: 0.3000 V
Inner dipole's bare charges moved to metal side, step: 0.0979 V
Stack for the next results: high-k 2.0 nm, SiO2 1.0 nm
Mid-high-k potential, dipole at metal: -0.0368 V
Mid-high-k potential, dipole at SiO2: 0.2632 V
Difference of the two: 0.3000 V
Field in dipole at metal: 10.0 MV/cm
Field in SiO2 half of inner dipole: 16.7 MV/cm
Drop in SiO2 half of inner dipole: 0.251 V
High-k field from fixed charge, magnitude: 0.136 MV/cm
Barriers high-k, SiO2: 2.0, 3.7 eV; masses: 0.2, 0.5 m
Lead energy: 5.0 eV; series resistance: 0.01 ohm cm^2
Transmission, dipole at metal: 2.13e-12; at SiO2: 5.05e-12
Transmission ratio SiO2/metal: 2.37; WKB: 2.35
Tunnel current estimate: 2.3e-03 A/cm^2; loss: 2.3e-05 V
Random dipole density: 1.0e+14 cm^-2
Silicon Debye length: 12.9 nm
Rms ripple at silicon, dipole at metal: 20.1 mV
Rms ripple at silicon, dipole at SiO2: 33.6 mV
Long-wave part, metal, SiO2: 5.63, 5.66 mV
Second-order flat-band shift estimate: 0.62 mV
ALL CHECKS PASSED
```
